# Weak ferromagnetism and magnetoelectricity in hematite and Cr$_2$O$_3$: verification in Python

```python
"""Corundum (R-3c) magnets: Cr2O3 order L2 (+-+-) versus hematite order L1 (+--+).
Tested: site permutations from the space group; invariant counts by group projectors
against hand-derived invariants; magnetic point groups (Neumann); the 10 invariant
quadratic forms; the spectrum of the 6-parameter energy with isotropic exchange; tan(2 theta) = D/J and Kc by minimization and
diagonalization; magnetoelectric response by constrained Newton relaxation."""
import itertools
import numpy as np
from scipy.optimize import minimize, brentq
from scipy.constants import physical_constants as pc, mu_0, fine_structure

rng = np.random.default_rng(1)
I3 = np.eye(3)
# ---- space group modulo lattice: (W in hexagonal axes, shift h*c/2)
gens = [(np.array([[0, -1, 0], [1, -1, 0], [0, 0, 1]]), 0),
        (np.array([[1, -1, 0], [0, -1, 0], [0, 0, -1]]), 1),
        (-np.eye(3, dtype=int), 0)]
ops = {(tuple(W.ravel()), h): (W, h) for W, h in gens}
while True:
    new = {(tuple((a @ b).ravel()), (h + k) % 2): (a @ b, (h + k) % 2)
           for a, h in ops.values() for b, k in ops.values()}
    if set(new) <= set(ops):
        break
    ops.update(new)
ops = list(ops.values())
assert len(ops) == 12
CENT = np.array([[0, 0, 0], [2/3, 1/3, 1/3], [1/3, 2/3, 2/3]])
def same(p, q):
    return any(np.allclose(p - q - c, np.round(p - q - c), atol=1e-9) for c in CENT)
def sites(w):
    return np.array([[0, 0, z] for z in (0.5 - w, w, 1 - w, 0.5 + w)])
def act(op, p):
    return op[0] @ p + np.array([0, 0, op[1] / 2])
oxy = []
for op in ops:
    q = act(op, np.array([0.306, 0, 0.25]))
    if not any(same(q, r) for r in oxy):
        oxy.append(q)
assert len(oxy) == 6                       # M4 O6 per rhombohedral cell
A = np.array([[1, -0.5, 0], [0, np.sqrt(3) / 2, 0], [0, 0, 1.0]])
PAT = np.array([[1, 1, 1, 1], [1, -1, -1, 1], [1, -1, 1, -1], [1, 1, -1, -1.0]])
PROJ = [np.kron(p / 2, I3) for p in PAT]
R, AX, DET, D12dim, PERM = [], [], [], [], []
X = sites(0.35)
for op in ops:
    r = A @ op[0] @ np.linalg.inv(A)
    d = round(np.linalg.det(r))
    pi = [[j for j in range(4) if same(act(op, X[i]), X[j])][0] for i in range(4)]
    P = np.zeros((4, 4)); P[pi, range(4)] = 1
    R.append(r); DET.append(d); AX.append(d * r); PERM.append(pi)
    D12dim.append(np.kron(P, d * r))
REP = [[p @ D @ p.T for D in D12dim] for p in PROJ]   # reps of M, L1, L2, L3
expected = {"I": (-I3, [1, 1, -1, -1]), "C2x": (np.diag([1., -1, -1]), [1, -1, -1, 1]),
            "glide": (np.diag([-1., 1, 1]), [1, -1, 1, -1])}
for name, (r, sg) in expected.items():
    g = [k for k in range(12) if np.allclose(R[k], r)][0]
    for k in range(4):
        assert np.allclose(REP[k][g], sg[k] * AX[g])
    print(f"{name}: sites 1234 -> {''.join(str(j+1) for j in PERM[g])}, signs M,L1,L2,L3 = {sg}")

# ---- invariants: projector dimension versus hand-derived list
def check(name, reps, funcs, dim):
    G = 0
    for g in range(12):
        m = np.ones((1, 1))
        for rep in reps:
            m = np.kron(m, rep[g])
        G = G + m / 12
    assert abs(np.trace(G) - dim) < 1e-10
    if funcs:
        T = np.array([[f(*e) for e in itertools.product(I3, repeat=len(reps))] for f in funcs])
        assert np.allclose(T @ G.T, T) and np.linalg.matrix_rank(T) == dim
    return f"{name}:{dim}"
cz = lambda a, b: a[0] * b[1] - a[1] * b[0]
dp = lambda a, b: a[0] * b[0] + a[1] * b[1]
pl = lambda a: a[0] + 1j * a[1]
me = [lambda L, E, H: L[2] * E[2] * H[2], lambda L, E, H: L[2] * dp(E, H),
      lambda L, E, H: E[2] * dp(L, H), lambda L, E, H: H[2] * dp(L, E),
      lambda L, E, H: (pl(L) * pl(E) * pl(H)).imag]
print("bilinear invariants", check("L1M", [REP[1], REP[0]], [cz], 1),
      check("L2M", [REP[2], REP[0]], [], 0), check("L3M", [REP[3], REP[0]], [], 0),
      check("L2L3", [REP[2], REP[3]], [cz], 1))
print("LEH invariants", check("L1", [REP[1], R, AX], [], 0),
      check("L2", [REP[2], R, AX], me, 5), check("L3", [REP[3], R, AX], [], 4))
L, M = rng.normal(size=(2, 3))
for g in range(12):
    l, m = REP[1][g] @ L, REP[0][g] @ M
    assert abs(l[2] * (pl(l)**3).imag - L[2] * (pl(L)**3).imag) < 1e-10
    assert abs(m[2] * (pl(l)**3).real - M[2] * (pl(L)**3).real) < 1e-10

# ---- magnetic point groups and Neumann's principle
for name, k, ax, want in [("L2||z", 2, 2, (12, 6, 0, 2)), ("L1||z", 1, 2, (12, 0, 0, 0)),
                          ("L1||y", 1, 1, (4, 0, 1, 0)), ("L1||x", 1, 0, (4, 2, 2, 0))]:
    s = np.kron(PAT[k], I3[ax])
    grp = [(g, e) for g in range(12) for e in (1, -1) if np.allclose(e * D12dim[g] @ s, s)]
    PM = sum(e * AX[g] for g, e in grp) / len(grp)
    Pa = sum(e * DET[g] * np.kron(R[g], R[g]) for g, e in grp) / len(grp)
    got = (len(grp), sum(e < 0 for g, e in grp), round(np.trace(PM)), round(np.trace(Pa)))
    assert got == want
    if name == "L2||z":
        for t in (np.diag([1., 1, 0]).ravel(), np.diag([0., 0, 1]).ravel()):
            assert np.allclose(Pa @ t, t)
    if name == "L1||y":
        assert np.allclose(PM, np.diag([1., 0, 0]))
    if name == "L1||x":
        assert np.allclose(PM, np.diag([0., 1, 1]))
    print(f"{name}: order {got[0]}, primed {got[1]}, free M comps {got[2]}, free alpha comps {got[3]}")

# ---- quadratic spin energy
PAIRS = [[(0, 1), (2, 3)], [(0, 2), (1, 3)], [(0, 3), (1, 2)]]
DMP = [[(0, 1), (3, 2)], [(0, 2), (3, 1)]]
def energy(s, J12, J13, J14, D12, D13, K):
    e = sum(J * (s[i] @ s[j]) for J, pr in zip((J12, J13, J14), PAIRS) for i, j in pr)
    e += sum(D * cz(s[i], s[j]) for D, pr in zip((D12, D13), DMP) for i, j in pr)
    return e - K * np.sum(s[:, 2]**2)
def quad(f):
    b = np.eye(12).reshape(12, 4, 3)
    return np.array([[f(x + y) - f(x) - f(y) for y in b] for x in b])
lam = lambda p: quad(lambda s: energy(s, *p))
basis = [quad(lambda s: sum(dp(s[i], s[j]) for i, j in pr)) for pr in PAIRS]
basis += [quad(lambda s: sum(s[i, 2] * s[j, 2] for i, j in pr)) for pr in PAIRS]
basis += [quad(lambda s: sum(cz(s[i], s[j]) for i, j in pr)) for pr in DMP]
basis += [quad(lambda s: np.sum(s[:, :2]**2)), quad(lambda s: np.sum(s[:, 2]**2))]
nquad = sum(np.trace(D)**2 + np.trace(D @ D) for D in D12dim) / 24
assert abs(nquad - 10) < 1e-10
assert np.linalg.matrix_rank(np.array([b.ravel() for b in basis])) == 10
assert all(np.allclose(D.T @ b @ D, b) for D in D12dim for b in basis)
print(f"invariant quadratic forms of four spins: {round(nquad)}")
s = rng.normal(size=(4, 3)); v = PAT @ s
assert abs(energy(s, 0, 0, 0, .7, .2, 0) - (.9 * cz(v[1], v[0]) + .5 * cz(v[2], v[3])) / 4) < 1e-12
def spectrum(J12, J13, J14, D12, D13, K):
    ev, od = np.hypot(J12 + J13, D12 + D13), np.hypot(J12 - J13, D12 - D13)
    out = 2 * [J14 + ev, J14 - ev, -J14 + od, -J14 - od]
    out += [sg * J14 + t * (J12 + sg * J13) - 2 * K for sg in (1, -1) for t in (1, -1)]
    return np.sort(out)
p = rng.normal(size=6)
assert np.allclose(np.linalg.eigvalsh(lam(p)), spectrum(*p), atol=1e-12)

def ground(p, S=1.0, starts=20):
    Lm = lam(p)
    def fun(x):
        u = x.reshape(4, 3); n = np.linalg.norm(u, axis=1)[:, None]; e = u / n
        g = (Lm @ (S * e).ravel()).reshape(4, 3)
        return 0.5 * S * np.sum(e * g), (S * (g - e * np.sum(e * g, 1)[:, None]) / n).ravel()
    best = min((minimize(fun, rng.normal(size=12), jac=True, method="BFGS",
                         options={"gtol": 1e-10}) for _ in range(starts)), key=lambda r: r.fun)
    u = best.x.reshape(4, 3)
    return best.fun, PAT @ (S * u / np.linalg.norm(u, axis=1)[:, None])
# large-D sets; 1e-5 allows for BFGS stopping accuracy along soft directions
toy = [0.6, 0.9, -0.1, 0.2, 0.25]
th = 0.5 * np.arctan2(0.45, 1.5); kc = (np.hypot(1.5, 0.45) - 1.5) / 2
e, v = ground(toy + [0.5 * kc])
assert abs(e - 2 * (-0.1 - np.hypot(1.5, 0.45))) < 1e-9
thn = np.arcsin(np.linalg.norm(v[0]) / 4)
assert abs(thn - th) < 1e-5
assert np.allclose(v[0], np.tan(th) * np.cross(v[1], I3[2]), atol=1e-5)
print(f"test set J=1.5 D=0.45: theta min {thn:.6f}, atan/2 {th:.6f}, D/2J {0.15:.6f} rad")
e, v = ground(toy + [1.5 * kc])
assert abs(abs(v[1, 2]) - 4) < 1e-5 and np.linalg.norm(v[0]) < 1e-5
toyc = [1.0, 0.1, 0.8, 0.3, 0.1]
e, v = ground(toyc + [0.0])
assert np.linalg.norm(v[0]) < 1e-5
assert abs(np.arcsin(np.linalg.norm(v[3]) / 4) - 0.5 * np.arctan2(0.2, 0.9)) < 1e-5

# ---- magnetoelectric response
def relax(Lm, h, s0):
    sc = np.abs(Lm).max(); Lm, h = Lm / sc, h / sc
    s = s0.copy(); S2 = s0[:3] @ s0[:3]
    mu = np.sum(s.reshape(4, 3) * (Lm @ s + h).reshape(4, 3), 1) / S2
    for _ in range(12):
        B = np.zeros((12, 4)); B[range(12), np.repeat(range(4), 3)] = s
        F = np.r_[Lm @ s + h - B @ mu, (B.T @ s - S2) / 2]
        Jc = np.block([[Lm - np.diag(np.repeat(mu, 3)), -B], [B.T, np.zeros((4, 4))]])
        d = np.linalg.solve(Jc, -F); s = s + d[:12]; mu = mu + d[12:]
    assert np.abs(F).max() < 1e-12
    return PAT @ s.reshape(4, 3)
T0 = rng.normal(size=(3, 12, 12)); T0 = T0 + T0.transpose(0, 2, 1)
T = sum(np.einsum("kl,ac,bd,lcd->kab", r, D, D, T0, optimize=True)
        for r, D in zip(R, D12dim)) / 12     # most general allowed coupling linear in E and bilinear in the spins
def dMdE(p, s0, eps=1e-5):
    z = np.zeros(12)
    return np.array([(relax(lam(p) + eps * T[k], z, s0)[0]
                      - relax(lam(p) - eps * T[k], z, s0)[0]) / (2 * eps) for k in range(3)])
a2 = dMdE(toyc + [0.2], np.kron(PAT[2], I3[2]))
assert abs(a2[0, 0]) > 1e-3 and np.allclose(a2, a2[0, 0] * np.diag([1, 1, 0]), atol=1e-7)
assert np.allclose(dMdE(toyc + [0.2], -np.kron(PAT[2], I3[2])), -a2, atol=1e-7)
assert np.allclose(dMdE(toy + [0.3], np.kron(PAT[1], I3[2])), 0, atol=1e-7)
Cx = quad(lambda s: (PAT[2] @ s[:, 2]) * np.sum(s[:, 0]))
def me_response(p, S, cpl, gmu, E, B):
    J12, J13, J14, D12, D13, K = p
    l0 = -J14 - J12 + J13 - 2 * K; u = J14 - l0; J = J12 + J13; D = D12 + D13
    assert l0 < spectrum(*p)[1]              # L2||z is the ground state
    chi = 4 * (u - J) / (u * u - J * J - D * D)
    s0, Lm = S * np.kron(PAT[2], I3[2]), lam(p)
    m = [-gmu * relax(Lm + t * E * cpl * Cx, np.zeros(12), s0)[0, 0] for t in (1, -1)]
    w = [relax(Lm, t * gmu * B * np.tile(I3[0], 4), s0) for t in (1, -1)]
    dip = [-cpl * x[2, 2] * x[0, 0] for x in w]
    form = gmu * cpl * 4 * S * chi
    assert abs((m[0] - m[1]) / (2 * E) / form - 1) < 1e-6
    assert abs((dip[0] - dip[1]) / (2 * B) / form - 1) < 1e-6
    return l0, u, chi, form
me_response(toyc + [0.2], 1.0, 0.3, 1.0, 1e-5, 1e-5)

# ---- worked examples
a0, meV = pc["Bohr radius"][0], 1e3 * pc["Hartree energy in eV"][0]
Bau, Eau = pc["atomic unit of mag. flux density"][0], pc["atomic unit of electric field"][0]
mau, vau = pc["atomic unit of mag. dipole mom."][0], pc["atomic unit of velocity"][0]
c_au, g, muB = 1 / fine_structure, 2.0, 0.5
print(f"c = {c_au:.6f} au, g = {g}, muB = {muB} au, 1 Ha = {meV:.2f} meV, B au = {Bau:.5e} T")
def cell(name, a, c, w):
    lat = A * np.array([a, a, c]); xs = sites(w); sh = {}
    for j, ce, n in itertools.product(range(4), CENT, itertools.product(range(-2, 3), repeat=3)):
        d = round(float(np.linalg.norm(lat @ (xs[j] + ce + np.array(n) - xs[0]))), 6)
        if d > 0:
            sh[(d, j + 1)] = sh.get((d, j + 1), 0) + 1
    first = sorted(sh.items())[:4]
    assert [(k[1], n) for k, n in first] == [(2, 1), (4, 3), (2, 3), (3, 6)]
    V = np.linalg.det(lat) / 3
    print(f"{name}: a = {a} bohr, c = {c} bohr, w = {w}, V = {V:.2f} bohr^3")
    print("  shells of site 1 (bohr, site, count):", "; ".join(f"{k[0]:.3f},{k[1]},{n}" for k, n in first))
    return V
V = cell("Fe2O3", 9.52, 25.98, 0.355)
S, pf = 2.5, [5e-4, 9e-4, -3e-5, 1e-6, 2e-6]
J, D = pf[0] + pf[1], pf[3] + pf[4]
th, Kc = 0.5 * np.arctan2(D, J), (np.hypot(J, D) - J) / 2
xy, zz = [i for i in range(12) if i % 3 < 2], [2, 5, 8, 11]
def gap(k):
    Lm = lam(pf + [k * 1e-9])
    return 1e9 * (np.linalg.eigvalsh(Lm[np.ix_(xy, xy)])[0] - np.linalg.eigvalsh(Lm[np.ix_(zz, zz)])[0])
assert abs(brentq(gap, 0, 10) * 1e-9 / Kc - 1) < 1e-6
print(f"  S = {S}; J12, J13, J14, D12, D13 = {pf} Ha")
print(f"  J = {J:.4e} Ha ({J*meV:.2f} meV), D = {D:.4e} Ha ({D*meV:.4f} meV)")
for K, want in ((1.0e-9, th), (2.5e-9, 0.0)):
    ev, vec = np.linalg.eigh(lam(pf + [K])); s = vec[:, 0].reshape(4, 3)
    assert np.allclose(ev, spectrum(*pf, K), rtol=0, atol=1e-16)
    assert np.allclose(np.linalg.norm(s, axis=1), 0.5, atol=1e-7)
    tn = np.arcsin(np.linalg.norm(s.sum(0)) / 2)
    assert abs(tn - want) < 1e-9
    print(f"  K = {K:.1e} Ha: lambda_min = {ev[0]:.9e} Ha, theta (diag) = {tn:.7e} rad")
print(f"  theta = atan(D/J)/2 = {th:.7e} rad = {np.degrees(th):.5f} deg")
print(f"  D/2J = {D/(2*J):.7e} rad, relative error {D/(2*J)/th-1:.2e}")
print(f"  moment per Fe = {g*S*np.sin(th):.4e} muB = {g*muB*S*np.sin(th):.4e} au")
mag = 4 * g * muB * S * np.sin(th) / V
print(f"  magnetization = {mag:.4e} au = {mag*mau/a0**3:.1f} A/m")
print(f"  B_ex = JS/(g muB) = {J*S/(g*muB):.3e} au = {J*S/(g*muB)*Bau:.1f} T")
print(f"  B_DM = DS/(g muB) = {D*S/(g*muB):.3e} au = {D*S/(g*muB)*Bau:.3f} T")
print(f"  Kc = {Kc:.5e} Ha, D^2/4J = {D*D/(4*J):.5e} Ha, gain per cell 4 S^2 Kc = {4*S*S*Kc:.4e} Ha")
V = cell("Cr2O3", 9.37, 25.69, 0.3475)
S, pr, cpl = 1.5, [5.5e-4, 2e-5, 7.5e-4, 2e-6, 1e-6, 1e-7], 2e-4
l0, u, chi, resp = me_response(pr, S, cpl, g * muB, 1e-6, 1e-9)
alpha = 4 * np.pi / c_au**2 * resp / V
assert abs(alpha / vau / (mu_0 * resp * mau / Eau / (V * a0**3)) - 1) < 1e-7
print(f"  S = {S}; J12, J13, J14, D12, D13, K = {pr} Ha")
print(f"  coupling lambda = {cpl:.1e} e bohr, L2z = {4*S:.1f}")
print(f"  lambda0 = {l0:.6e} Ha, u = {u:.6e} Ha")
print(f"  J = {pr[0]+pr[1]:.3e} Ha, D = {pr[3]+pr[4]:.1e} Ha, chi = {chi:.3f} 1/Ha")
print(f"  next eigenvalue (planar L2) = {spectrum(*pr)[1]:.6e} Ha")
print(f"  planar L2 hidden canting = {0.5*np.arctan2(pr[3]-pr[4], pr[0]-pr[1]):.4e} rad")
print(f"  dm/dE = dp/dB = {resp:.5f} au per cell")
print(f"  alpha_perp = {alpha:.4e} au = {alpha/vau*1e12:.4f} ps/m, c*alpha = {alpha*c_au:.4e}")
print(f"  E = 1e-6 au = {1e-6*Eau:.4e} V/m gives m = {resp*1e-6/muB:.4e} muB per cell")
print("ALL CHECKS PASSED")
```

Running it gives:

```
I: sites 1234 -> 4321, signs M,L1,L2,L3 = [1, 1, -1, -1]
C2x: sites 1234 -> 2143, signs M,L1,L2,L3 = [1, -1, -1, 1]
glide: sites 1234 -> 3412, signs M,L1,L2,L3 = [1, -1, 1, -1]
bilinear invariants L1M:1 L2M:0 L3M:0 L2L3:1
LEH invariants L1:0 L2:5 L3:4
L2||z: order 12, primed 6, free M comps 0, free alpha comps 2
L1||z: order 12, primed 0, free M comps 0, free alpha comps 0
L1||y: order 4, primed 0, free M comps 1, free alpha comps 0
L1||x: order 4, primed 2, free M comps 2, free alpha comps 0
invariant quadratic forms of four spins: 10
test set J=1.5 D=0.45: theta min 0.145728, atan/2 0.145728, D/2J 0.150000 rad
c = 137.035999 au, g = 2.0, muB = 0.5 au, 1 Ha = 27211.39 meV, B au = 2.35052e+05 T
Fe2O3: a = 9.52 bohr, c = 25.98 bohr, w = 0.355, V = 679.71 bohr^3
  shells of site 1 (bohr, site, count): 5.456,2,1; 5.610,4,3; 6.362,2,3; 6.997,3,6
  S = 2.5; J12, J13, J14, D12, D13 = [0.0005, 0.0009, -3e-05, 1e-06, 2e-06] Ha
  J = 1.4000e-03 Ha (38.10 meV), D = 3.0000e-06 Ha (0.0816 meV)
  K = 1.0e-09 Ha: lambda_min = -1.430003214e-03 Ha, theta (diag) = 1.0714269e-03 rad
  K = 2.5e-09 Ha: lambda_min = -1.430005000e-03 Ha, theta (diag) = 1.1684332e-13 rad
  theta = atan(D/J)/2 = 1.0714269e-03 rad = 0.06139 deg
  D/2J = 1.0714286e-03 rad, relative error 1.53e-06
  moment per Fe = 5.3571e-03 muB = 2.6786e-03 au
  magnetization = 1.5763e-05 au = 1973.0 A/m
  B_ex = JS/(g muB) = 3.500e-03 au = 822.7 T
  B_DM = DS/(g muB) = 7.500e-06 au = 1.763 T
  Kc = 1.60714e-09 Ha, D^2/4J = 1.60714e-09 Ha, gain per cell 4 S^2 Kc = 4.0179e-08 Ha
Cr2O3: a = 9.37 bohr, c = 25.69 bohr, w = 0.3475, V = 651.11 bohr^3
  shells of site 1 (bohr, site, count): 5.010,2,1; 5.459,4,3; 6.473,2,3; 6.899,3,6
  S = 1.5; J12, J13, J14, D12, D13, K = [0.00055, 2e-05, 0.00075, 2e-06, 1e-06, 1e-07] Ha
  coupling lambda = 2.0e-04 e bohr, L2z = 6.0
  lambda0 = -1.280200e-03 Ha, u = 2.030200e-03 Ha
  J = 5.700e-04 Ha, D = 3.0e-06 Ha, chi = 1538.347 1/Ha
  next eigenvalue (planar L2) = -1.280001e-03 Ha
  planar L2 hidden canting = 9.4340e-04 rad
  dm/dE = dp/dB = 1.84602 au per cell
  alpha_perp = 1.8972e-06 au = 0.8672 ps/m, c*alpha = 2.5999e-04
  E = 1e-6 au = 5.1422e+05 V/m gives m = 3.6920e-06 muB per cell
ALL CHECKS PASSED
```
